# Remanence of a rhombohedral ferroelectric poled along [001]

## Problem

A ferroelectric crystal has a cubic parent phase and is rhombohedral at the temperature of use. Its spontaneous polarization has magnitude $P_s=0.40\ \mathrm{C/m^2}$ and points along a body diagonal of the nearly cubic cell. A plate is cut with its large faces normal to [001], and both faces carry electrodes. All directions below refer to the cubic axes, and the small rhombohedral distortion of the cell is ignored until part (e).

The plate is poled by a field along [001], after which the field is removed and the electrodes are short-circuited. "Ideally poled" means that every part of the crystal is in a variant favoured by the field, and that none switches back on removal.

**(a)** List the possible polarization vectors and find which of them the poling field favours.

**(b)** Show that the remanence along [001] is $0.23\ \mathrm{C/m^2}$.

**(c)** Must the surviving variants occupy equal volumes for this result to hold?

**(d)** While the field is on, the polarization vectors lean towards it. Use the following model to find out whether they stay there afterwards. With $\mathbf p=\mathbf P/P_s$, a reduced field $\mathbf e$ and an anisotropy $K>0$, the reduced energy density is

$$g=-\frac{p^2}{2}+\frac{p^4}{4}+K\left(p_x^4+p_y^4+p_z^4-\frac{p^4}{3}\right)-\mathbf e\cdot\mathbf p .$$

Take $K=0.10$ and a field $e=0.20$ along [001]. Also find how strong the field must be for poling to work in this model.

**(e)** Estimate how far the main departures from the ideal case move the result in a real crystal.

## Hints

1. A cube has four body diagonals, and the polarization can point either way along each. Write the vectors with three signs and fix the prefactor from the length.
2. The energy density of a fixed polarization in a field is $-\mathbf P\cdot\mathbf E$. Ask which of the three signs it depends on.
3. An electrode responds to the component of polarization along its normal. Find that component for each surviving variant before averaging.
4. For (d), look for states with $p_x^2=p_y^2=q^2$ and $p_z=z$. Write the two equilibrium conditions and subtract one from the other.
5. For (e), separate the effects that exist only while the field is on from those that alter the remanent state.

## Solution

### (a) The variants and their selection

A vector along a body diagonal has three components of equal size, so

$$\mathbf P=c\,(s_1,s_2,s_3),\qquad s_i=\pm1 .$$

Its length is $c\sqrt{s_1^2+s_2^2+s_3^2}=c\sqrt3$. Setting this equal to $P_s$ gives $c=P_s/\sqrt3$, hence

$$\mathbf P=\frac{P_s}{\sqrt3}(s_1,s_2,s_3).$$

Three independent signs make $2^3=8$ variants. Without a field they have the same energy, because the symmetry operations of the cubic parent turn them into one another.

In a field $\mathbf E=E\hat{\mathbf z}$ with $E>0$, the energy density of a variant changes by

$$u=-\mathbf P\cdot\mathbf E=-\frac{s_3P_sE}{\sqrt3}.$$

Only $s_3$ appears. The variants with $s_3=+1$ are lowered and those with $s_3=-1$ are raised by the same amount. The signs $s_1$ and $s_2$ do not enter, so four variants are equally favoured:

$$[111],\quad[\bar111],\quad[1\bar11],\quad[\bar1\bar11].$$

A field along [001] therefore need not produce a single domain, since it has no means of choosing among these four. The energy argument says which variants are preferred. Whether the others really switch depends on the strength of the field, which part (d) takes up.

### (b) The remanence

Take the domain walls to be uncharged and the polarization component normal to the faces to be the same throughout the plate, so that there is no bound charge inside. With short-circuited electrodes the field in the crystal is then zero, apart from effects at the rim of the plate. The electric displacement $\mathbf D=\varepsilon_0\mathbf E+\mathbf P$ then reduces to $\mathbf P$, and the electrodes hold a charge per area of magnitude $\mathbf P\cdot\hat{\mathbf z}$. The remanence $P_r$ is the volume average of this component. If the crystal is poled the opposite way, the component changes from $+P_r$ to $-P_r$, so a charge $2P_r$ per area flows through the circuit. Half the change between the two remanent states is therefore $P_r$.

For each of the four surviving variants

$$\mathbf P\cdot\hat{\mathbf z}=\frac{P_s}{\sqrt3}.$$

In terms of the angle $\theta$ between the polarization and [001], this is $P_s\cos\theta$ with $\cos\theta=1/\sqrt3$, or $\theta=54.7^\circ$. As the four contributions are equal, so is their average:

$$P_r=\frac{P_s}{\sqrt3}=\frac{0.40\ \mathrm{C/m^2}}{1.732}=0.231\ \mathrm{C/m^2}.$$

To the two digits of the given $P_s$ this is $0.23\ \mathrm{C/m^2}$, or $23\ \mathrm{\mu C/cm^2}$, as was to be shown.

The polarization inside each domain still has magnitude $0.40\ \mathrm{C/m^2}$. The rest of the vector lies parallel to the electrodes, where it contributes no electrode charge. Its size is $P_s\sqrt{1-1/3}=0.327\ \mathrm{C/m^2}$, larger than the part that is measured.

### (c) Unequal volumes

Let the four variants occupy volume fractions $v_i$ with $\sum_i v_i=1$. The average normal component is

$$\sum_i v_i\,\frac{P_s}{\sqrt3}=\frac{P_s}{\sqrt3}\sum_i v_i=\frac{P_s}{\sqrt3}.$$

The fractions drop out, so equal volumes are not needed. They matter for the components parallel to the plate. Take fractions 0.4, 0.3, 0.2 and 0.1 for the variants with $(s_1,s_2)=(+,+),(+,-),(-,+),(-,-)$. Then

$$\langle P_x\rangle=\frac{P_s}{\sqrt3}(0.4+0.3-0.2-0.1)=0.4\times0.2309=0.092\ \mathrm{C/m^2},$$

$$\langle P_y\rangle=\frac{P_s}{\sqrt3}(0.4-0.3+0.2-0.1)=0.2\times0.2309=0.046\ \mathrm{C/m^2},$$

while $\langle P_z\rangle$ remains $0.231\ \mathrm{C/m^2}$. With equal fractions both transverse sums vanish. A measurement through the (001) electrodes thus cannot tell these two crystals apart by their remanence.

### (d) What happens when the field is removed

**Zero field.** The bracket multiplying $K$ is the sum of the squared deviations of $p_x^2,p_y^2,p_z^2$ from their mean $p^2/3$:

$$\sum_i\left(p_i^2-\frac{p^2}{3}\right)^2=\sum_ip_i^4-\frac{2p^4}{3}+\frac{p^4}{3}=\sum_ip_i^4-\frac{p^4}{3}.$$

It is never negative, and it vanishes when the three components have equal size. The remaining terms, $-p^2/2+p^4/4$, are lowest at $p=1$. Both conditions can be met together, so the lowest states are the eight vectors of part (a), with length $P_s$. Numerical relaxation from 300 random starting vectors also ended on these eight and no others.

**Field on.** Put $p_x^2=p_y^2=q^2$ and $p_z=z$, so that $p^2=2q^2+z^2$. Then

$$g=-\frac{p^2}{2}+\frac{p^4}{4}+K\left(2q^4+z^4-\frac{p^4}{3}\right)-ez .$$

Since $\partial p^2/\partial q=4q$, the condition $\partial g/\partial q=0$ reads

$$-2q+2qp^2+K\left(8q^3-\frac{8qp^2}{3}\right)=0 .$$

For $q\neq0$, division by $2q$ gives

$$-1+p^2+4K\left(q^2-\frac{p^2}{3}\right)=0. \tag{1}$$

Since $\partial p^2/\partial z=2z$, the condition $\partial g/\partial z=0$ gives

$$z\left[-1+p^2+4K\left(z^2-\frac{p^2}{3}\right)\right]=e. \tag{2}$$

Multiplying (1) by $z$ and subtracting it from (2) leaves

$$e=4Kz\,(z^2-q^2). \tag{3}$$

For $e>0$ and $z>0$ this requires $z^2>q^2$: the vector leans towards [001]. To eliminate $q$, insert $p^2=2q^2+z^2$ in (1) and collect the terms in $q^2$:

$$q^2\left(2+\frac{4K}{3}\right)=1-\left(1-\frac{4K}{3}\right)z^2 .$$

With $K=0.10$ this is $q^2=0.46875-0.40625\,z^2$, and (3) becomes

$$e=0.5625\,z^3-0.1875\,z. \tag{4}$$

At $z=0.8633$ the right-hand side is $0.3619-0.1619=0.200$, the chosen field. The numerical relaxation, which did not assume $p_x^2=p_y^2$, gave the same $z$. The corresponding $q$ is 0.407, so the angle to [001] has shrunk from $54.7^\circ$ to $\arctan(\sqrt2\,q/z)=33.7^\circ$.

**Field removed.** For $e=0$ and $z\neq0$, equation (3) demands $z^2=q^2$, and (1) then gives $3q^2=1$. The vector has returned to its body diagonal, with $z=1/\sqrt3=0.577$. The extra lean towards [001] has disappeared.

It also keeps the right sign. If $\mathbf p$ relaxes down the energy slope at zero field, then

$$\frac{dp_z}{dt}\propto-\frac{\partial g}{\partial p_z}=p_z\left[1-p^2-4K\left(p_z^2-\frac{p^2}{3}\right)\right].$$

The rate is proportional to $p_z$ itself, so $p_z$ cannot pass through zero and a positive value stays positive.

This was tested numerically by starting from equal parts of all eight variants, applying $e=0.20$, and then setting the field to zero. Four variants survived. The mean reduced polarization along [001] was 0.863 in the field and 0.577 after release, which gives $0.577\times0.40=0.231\ \mathrm{C/m^2}$. Poling in the opposite direction and taking half the change between the two remanent states gave the same value.

**The field needed.** Follow a variant that points the wrong way and write $z=-w$ with $w>0$. Equation (4) becomes

$$e=0.1875\,w-0.5625\,w^3 .$$

At zero field $w=0.577$, and $w$ falls as $e$ grows. The right-hand side has its largest value where $0.1875=1.6875\,w^2$, that is at $w=1/3$, and there

$$e=0.0625-0.0208=0.042 .$$

Above this field no equilibrium with $q\neq0$ and negative $z$ is left. Equation (4) does not cover $q=0$, where (2) reads $e=w(1-1.267\,w^2)$ and still has solutions up to $e=0.34$, the largest value of the right-hand side, reached at $w=0.51$. These cannot hold the variant. They have $w^2<1/1.267=0.79$, so the left-hand side of (1), which is $\partial g/\partial q$ divided by $2q$, equals $-1+0.867\,w^2<0$ there, and the energy falls as soon as $q$ departs from zero. The variant must therefore switch. The field 0.20 is well above the limit. A run at $e=0.02$, below it, left the initial equal mixture unswitched and the remanence zero. Both the projection factor and sufficient poling are therefore needed for the result in (b).

**A second limit.** In a strong enough field $q$ reaches zero and the vector lies along [001]. From the relation between $q$ and $z$ this happens at $z^2=0.46875/0.40625=1.154$, where (3) gives $e=0.4\,z^3=0.50$. On release the vector first shortens along [001] towards $z=1/\sqrt{1.267}=0.89$, where (2) is satisfied with $q=0$ and $e=0$. This equilibrium is unstable in the model: it is not one of the minima, and a small sideways disturbance sends the vector to one of the four upward diagonals. The remanence is again $P_s/\sqrt3$. If a field-induced phase with another polarization direction survived in a real crystal after the field was removed, the premise of the problem would fail and so would the factor $1/\sqrt3$.

The model treats each variant as uniform. Real crystals switch largely by the motion of domain walls, so the reduced limit 0.042 is not a prediction of a coercive field.

### (e) A real crystal

The value $P_s=0.40\ \mathrm{C/m^2}$ is in the range of rhombohedral lead magnesium niobate–lead titanate crystals. The other inputs here are rough typical values: relative permittivity 5000 along [001], coercive field 2.5 kV/cm, and poling field 10 kV/cm. Two assumptions that can fail in a device are that the poled state stays complete and that the temperature stays fixed. If 3 % of the volume switches back, the remanence falls by 6 %, as variation 2 shows. If the polarization along [001] drops by $6\times10^{-4}\ \mathrm{C/(m^2\,K)}$ on heating, warming by 20 K removes $0.012\ \mathrm{C/m^2}$, or 5 % of $P_r$. Either effect can change the second digit of 0.23.

**Reading the loop at the right point.** At the poling field, $10\ \mathrm{kV/cm}=10^6\ \mathrm{V/m}$, the linear dielectric response adds about

$$\varepsilon_0\varepsilon_rE=8.85\times10^{-12}\times5000\times10^6=0.044\ \mathrm{C/m^2},$$

which is 19 % of $P_r$. It disappears with the field. The polarization at the tip of a hysteresis loop is therefore not the remanence, which is read at zero field. The reduced field 0.20 in part (d) was not matched to 10 kV/cm, so the larger lean found there should not be compared with this 19 %.

**The electrodes.** Suppose the poled plate had no compensating charge on its faces. Then $D=0$, and with a linear dielectric response $\varepsilon_0\varepsilon_rE+P_r=0$. The field would oppose the polarization with magnitude

$$\frac{P_r}{\varepsilon_0\varepsilon_r}=\frac{0.231}{8.85\times10^{-12}\times5000}=5.2\times10^6\ \mathrm{V/m}=52\ \mathrm{kV/cm}.$$

This is about twenty times the coercive field. The linear formula cannot be trusted at such a field, but the comparison shows that the uniformly poled state could not be expected to survive without compensation.

**The cut.** Let the face normal be tilted from [001] by $\delta=2^\circ$. With equal volume fractions the transverse components cancel, and the remanence becomes $P_r\cos\delta$, a change of only $-0.06\ \%$. If one variant fills the plate, its transverse part contributes in first order. The most unfavourable tilt gives

$$P_r(\cos\delta-\sqrt2\sin\delta)=P_r(0.9994-0.0494)=0.950\,P_r,$$

a loss of 5 %. The variant in question is the one of the four that a field along the tilted normal favours least, so this plate is not ideally poled in the strict sense. Unequal fractions, harmless for a perfect cut, thus matter for an imperfect one.

**The distortion of the cell.** For a rhombohedral angle of $89.9^\circ$ instead of $90^\circ$, the cell edge and the normal to the cell face no longer coincide. Projecting the polarization on the edge gives $0.2313\ \mathrm{C/m^2}$, and on the face normal $0.2305\ \mathrm{C/m^2}$. Both differ from $P_s/\sqrt3$ by about 0.2 %, which is negligible here.

## Variation 1: another face

*The same crystal is ideally poled and measured along [110], or along [111]. What is the remanence?*

For a unit normal $\hat{\mathbf n}$ the component measured is

$$\mathbf P\cdot\hat{\mathbf n}=\frac{P_s}{\sqrt3}(s_1n_1+s_2n_2+s_3n_3).$$

The field favours the variants for which this is largest. Each sign must then match that of the corresponding $n_i$, and it is free where $n_i=0$. Hence

$$P_r(\hat{\mathbf n})=\frac{P_s}{\sqrt3}\left(|n_1|+|n_2|+|n_3|\right).$$

For [110], $\hat{\mathbf n}=(1,1,0)/\sqrt2$ and the sum is $\sqrt2$. Two variants survive, and $P_r=0.40\times0.8165=0.327\ \mathrm{C/m^2}$. For [111] the sum is $\sqrt3$, one variant survives, and $P_r=0.40\ \mathrm{C/m^2}$. Numerical poling and release in the model of part (d), with reduced fields 0.20 and 0.30 respectively, gave these numbers of variants and these remanences.

The square of the sum is $1+2(|n_1n_2|+|n_2n_3|+|n_3n_1|)$, which is at least 1, with equality along a cube axis. The [001] cut therefore has the smallest remanence of any ideally poled cut of this crystal. A value of $0.23\ \mathrm{C/m^2}$ is no sign of poor poling if the plate is a (001) plate.

## Variation 2: some domains switch back

*After poling along [001], a volume fraction $f=0.03$ returns to variants with $s_3=-1$. What remains of the remanence?*

The fraction $1-f$ contributes $+P_s/\sqrt3$ and the fraction $f$ contributes $-P_s/\sqrt3$:

$$P=\frac{P_s}{\sqrt3}\left[(1-f)-f\right]=\frac{P_s}{\sqrt3}(1-2f)=0.2309\times0.94=0.217\ \mathrm{C/m^2}.$$

The loss is 6 %, twice the switched fraction, because each reversed region both removes its positive contribution and adds a negative one. At $f=1/2$ the remanence vanishes, although every domain is still fully polarized. A domain that switches only among the four upward variants does not change the result at all, by part (c).

The computed values used above are collected in the numerical output.

## Computed results

```
spontaneous polarization Ps = 0.40 C/m^2
zero-field Landau minima found = 8
reduced anisotropy K = 0.10
[001] reduced poling field = 0.20
[001] surviving variants = 4
[001] reduced P in field = 0.8633
[001] reduced P after release = 0.5774
[001] remanence = 0.2309 C/m^2
[110] reduced poling field = 0.20
[110] surviving variants = 2
[110] reduced P in field = 1.0364
[110] reduced P after release = 0.8165
[110] remanence = 0.3266 C/m^2
[111] reduced poling field = 0.30
[111] surviving variants = 1
[111] reduced P in field = 1.1254
[111] reduced P after release = 1.0000
[111] remanence = 0.4000 C/m^2
angle of each variant to [001] = 54.74 deg
Pr from formula = 0.2309 C/m^2 = 23.1 uC/cm^2
half change between remanent states = 0.2309 C/m^2
remanence after weak reduced field 0.02 = 0.0000 C/m^2
uneven volume fractions = [0.4 0.3 0.2 0.1]
uneven mean P (x, y, z) = [0.0924 0.0462 0.2309] C/m^2
relative permittivity = 5000
poling field = 10.0 kV/cm
coercive field = 2.5 kV/cm
linear polarization at poling field = 0.0443 C/m^2
  relative to Pr = 19.2 %
uncompensated slab, linear estimate of field = 52 kV/cm
back-switched volume = 3 %
  remanence then = 0.2171 C/m^2
pyroelectric loss rate = 6.0e-04 C/(m^2 K)
loss on warming by 20 K = 0.0120 C/m^2
  relative to Pr = 5.2 %
cut misorientation = 2.0 deg
  change of Pr, equal fractions = -0.061 %
  largest change, single variant = 5.0 %
rhombohedral angle = 89.9 deg
  projection on cell edge = 0.2313 C/m^2
  projection on face normal = 0.2305 C/m^2
```
